**Odd translation-rotation coupling of HD in a silicon cage**

The program tests that the mass centre of HD, displaced by s ≈ R/6 from the bond midpoint, produces the coupling −ks Q·n between even and odd J. Here R is the bond length, k the cage force constant, Q the mass centre and n the unit vector from H to D. It asserts that a calculation from the atomic positions agrees with the coupled-basis result, and that the lowering of the rotational energy disappears when, in the isotropic cage, the mass centre is put at the bond midpoint. It also asserts the second-order shifts at small s, their slow-rotation expansion and the stiff-cage limits. For the rough example parameters, the J = 0 to 1 energy falls from 10.23 to 9.35 meV, and the ground state contains 18 % odd J when rotation is taken about the mass centre. With rotation taken at fixed midpoint, the same state has only about 0.8 % odd J. In two anisotropic model cages, H2 has no odd coupling but does have an even one. In those cages the displacement lowers the HD rotational energy by 1.12 and 1.05 meV in the basis used here, and by about 1.16 and 1.10 meV in larger bases. The ten-atom cages are open through the hexagonal rings, so their levels are those of a basis localized at the site, not true bound states.

## Program and output

```python
# RESULT UNDER TEST
# HD at a tetrahedral site of silicon: the mass centre Q is displaced from the
# bond midpoint X by s = R (m_D - m_H) / (2 M), close to R/6, so X = Q - s n.
# A cage force k on the midpoint then gives the odd coupling -k s Q.n, which
# mixes even and odd J.  H2 has no odd coupling, but it does have an even one.
# Symbols: R bond length, n unit vector from H to D, M total mass, mu reduced
# mass, I = mu R^2, B = hbar^2/(2 I), hw = hbar sqrt(k/M), W = k s^2/2,
# x0 = sqrt(hbar/(M w)), N translational quanta, J rotation, Lam total angular
# momentum.  Internal units: meV, nm, atomic mass unit.
from functools import lru_cache
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import lpmv, factorial
from scipy.sparse.linalg import eigsh, LinearOperator
from sympy.physics.wigner import wigner_6j

U = const.atomic_mass
HBAR2 = const.hbar**2 / U / 1e-18 / (1e-3 * const.e)      # meV nm^2 u
KB = const.k / const.e * 1e3                              # meV/K
m_H = (const.m_p + const.m_e) / U
m_D = (const.physical_constants['deuteron mass'][0] + const.m_e) / U

# rough example parameters
R = 0.078              # nm
k = 200e3              # meV/nm^2
a_si = 0.543           # nm, cubic lattice constant
m_si = 28.1            # u
phonon_top = 64.0      # meV, rough top of the Si phonon band
stretch = 400.0        # meV, rough HD stretching quantum


def constants_of(m1, m2, force):
    """Total mass, rotational constant, translational quantum, x0."""
    M = m1 + m2
    B = HBAR2 / (2 * m1 * m2 / M * R**2)
    hw = np.sqrt(HBAR2 * force / M)
    return M, B, hw, np.sqrt(HBAR2 / (M * hw))


M, B, hw, x0 = constants_of(m_H, m_D, k)
s = R * (m_D - m_H) / (2 * M)
W = 0.5 * k * s**2
inertia_ratio = M * s**2 / (m_H * m_D / M * R**2)


# ---- isotropic model in the coupled basis |n_r l, J; Lam> -----------------
def reduced(p, q):
    return np.sqrt(p) if p == q + 1 else -np.sqrt(q)


@lru_cache(maxsize=None)
def angular(l, J, l2, J2, Lam):
    """Element of (Q/|Q|).n between coupled angular states."""
    six = float(wigner_6j(Lam, J, l, 1, l2, J2))
    return (-1)**(l2 + J + Lam) * six * reduced(l, l2) * reduced(J, J2)


def coupled_levels(hw_, B_, strength, Lam, nmax):
    """Block holding the N=0, J=Lam level; strength = k s x0; W not included."""
    basis = [(nr, l, J) for l in range(nmax + 1)
             for nr in range((nmax - l) // 2 + 1)
             for J in range(abs(l - Lam), l + Lam + 1)
             if (l + J - Lam) % 2 == 0]
    index = {state: i for i, state in enumerate(basis)}
    H = np.zeros((len(basis), len(basis)))
    for (nr, l, J), i in index.items():
        H[i, i] = hw_ * (2 * nr + l + 1.5) + B_ * J * (J + 1)
        for J2 in (J - 1, J + 1):
            for nr2, radial in ((nr, np.sqrt(nr + l + 1.5)),
                                (nr - 1, -np.sqrt(nr))):
                j = index.get((nr2, l + 1, J2))
                if j is not None:
                    H[i, j] = H[j, i] = (-strength * radial
                                         * angular(l, J, l + 1, J2, Lam))
    energies, vectors = np.linalg.eigh(H)
    return energies, vectors, basis


def isotropic_pair(force, nmax=14):
    """Energies of the lowest J=0-like and J=1-like levels, W included."""
    _, B_, hw_, x0_ = constants_of(m_H, m_D, force)
    g = force * s * x0_
    return [coupled_levels(hw_, B_, g, L, nmax)[0][0] + 0.5 * force * s**2
            for L in (0, 1)]


def second_order(J, hw_, B_, W_):
    return -W_ * hw_ * (J / (2*J + 1) / (hw_ - 2*B_*J)
                        + (J + 1) / (2*J + 1) / (hw_ + 2*B_*(J + 1)))


# second-order formula against diagonalization at one hundredth of the offset
for J in range(4):
    small = 0.01 * s
    unperturbed = 1.5 * hw + B * J * (J + 1)
    levels = coupled_levels(hw, B, k * small * x0, J, 6)[0]
    shift = levels[np.argmin(abs(levels - unperturbed))] - unperturbed
    assert abs(shift / second_order(J, hw, B, 0.5*k*small**2) - 1) < 2e-3

# expansion of the net shift for slow rotation, b = B/hw
Js, b = sp.symbols('J b', positive=True)
net = 1 - Js/(2*Js+1)/(1-2*b*Js) - (Js+1)/(2*Js+1)/(1+2*b*(Js+1))
claimed = [0, 2, -4 * (Js**2 + Js + 1)]
for order in range(3):
    coefficient = sp.diff(net, b, order).subs(b, 0) / sp.factorial(order)
    assert sp.simplify(coefficient - claimed[order]) == 0
assert abs(W * (2*B/hw)**2 / (B * inertia_ratio) - 1) < 1e-10

# stiff cage: rotation about the midpoint, extrapolated in 1/hw
pinned = 4 * m_H * m_D / M**2
ratio, zero_point = [], []
for factor in (8, 16):
    e0, e1 = isotropic_pair(k * factor**2, nmax=40)
    ratio.append((e1 - e0) / (2 * B))
    zero_point.append(e0 / (hw * factor))
pinned_num = 2 * ratio[1] - ratio[0]
zero_num = 2 * zero_point[1] - zero_point[0]
zero_formula = 0.5 + np.sqrt(1 + inertia_ratio)
assert abs(pinned_num - pinned) < 1e-3
assert abs(zero_num - zero_formula) < 1e-3

e0_iso, e1_iso = isotropic_pair(k)
gap_iso = e1_iso - e0_iso
gap_second = (2*B + second_order(1, hw, B, W) - second_order(0, hw, B, W))
_, vec, states = coupled_levels(hw, B, k * s * x0, 0, 14)
odd_weight = sum(vec[i, 0]**2 for i, st in enumerate(states) if st[2] % 2)


# ---- five-dimensional calculation from the positions of the two atoms -----
def angular_grid(jmax):
    """Directions, weights (sum 1), real harmonics times root weights."""
    z, wz = np.polynomial.legendre.leggauss(jmax + 3)
    nphi = 2 * jmax + 6
    phi = 2 * np.pi * np.arange(nphi) / nphi
    Z, P = [g.ravel() for g in np.meshgrid(z, phi, indexing='ij')]
    weight = np.repeat(wz, nphi) / (2 * nphi)
    sn = np.sqrt(1 - Z**2)
    directions = np.stack([sn*np.cos(P), sn*np.sin(P), Z], axis=1)
    labels = [(J, m) for J in range(jmax + 1) for m in range(-J, J + 1)]
    columns = []
    for J, m in labels:
        q = abs(m)
        norm = np.sqrt((2*J+1) * factorial(J-q) / factorial(J+q))
        f = (-1)**q * norm * lpmv(q, J, Z)
        if m:
            f = f * np.sqrt(2) * (np.cos(q*P) if m > 0 else np.sin(q*P))
        columns.append(f * np.sqrt(weight))
    return directions, weight, np.array(columns).T, labels


class Molecule:
    """Arms: distances of atoms 1 and 2 from the mass centre, divided by R."""

    def __init__(self, m1, m2, potential, arms=None, nb=7, jmax=5):
        M_, B_, hw_, x0_ = constants_of(m1, m2, k)
        arm1, arm2 = arms if arms else (m2 / M_, m1 / M_)
        t, wt = np.polynomial.hermite.hermgauss(nb + 2)
        T = np.zeros((nb + 2, nb))
        T[:, 0] = np.pi**-0.25
        T[:, 1] = np.sqrt(2) * t * T[:, 0]
        for n in range(1, nb - 1):
            T[:, n+1] = (t*np.sqrt(2/(n+1))*T[:, n]
                         - np.sqrt(n/(n+1))*T[:, n-1])
        T *= np.sqrt(wt)[:, None]
        directions, _, Y, self.labels = angular_grid(jmax)
        assert np.allclose(T.T @ T, np.eye(nb))
        assert np.allclose(Y.T @ Y, np.eye(Y.shape[1]))
        q = t * x0_
        Q = np.stack(np.meshgrid(q, q, q, indexing='ij'), axis=-1)
        Q = Q[:, :, :, None, :]
        V = potential(Q - arm1*R*directions, Q + arm2*R*directions)
        self.extra = V - 0.5 * k * np.sum(Q**2, axis=-1)
        self.factors = (T, T, T, Y)
        n = np.arange(nb)
        quanta = n[:, None, None] + n[:, None] + n
        rot = np.array([B_ * J * (J + 1) for J, _ in self.labels])
        self.diag = hw_ * (quanta[..., None] + 1.5) + rot

    def apply_extra(self, psi):
        for F in self.factors:
            psi = np.tensordot(psi, F, axes=(0, 1))
        psi = psi * self.extra
        for F in self.factors:
            psi = np.tensordot(psi, F, axes=(0, 0))
        return psi

    def element(self, J, m):
        """From the bare ground state to one x quantum with harmonic (J,m)."""
        psi = np.zeros(self.diag.shape)
        psi[0, 0, 0, 0] = 1
        return self.apply_extra(psi)[1, 0, 0, self.labels.index((J, m))]

    def levels(self):
        shape, size = self.diag.shape, self.diag.size

        def matvec(v):
            psi = v.reshape(shape)
            return (self.diag * psi + self.apply_extra(psi)).ravel()
        start = np.random.default_rng(1).normal(size=size)
        start *= np.exp(-self.diag.ravel() / 100)
        op = LinearOperator((size, size), matvec=matvec, dtype=float)
        return np.sort(eigsh(op, k=2, which='SA', v0=start, ncv=24,
                             tol=1e-6, return_eigenvectors=False))


def harmonic(r1, r2):
    """Equal springs k/2 on both atoms; constant bond term removed."""
    return 0.25*k*(np.sum(r1**2, -1) + np.sum(r2**2, -1)) - k*R**2/8


hd_harm = Molecule(m_H, m_D, harmonic)
e_harm = hd_harm.levels()
assert abs(e_harm[0] - e0_iso) < 0.01
assert abs(e_harm[1] - e1_iso) < 0.01
odd_formula = -k * s * x0 / np.sqrt(6)
assert abs(hd_harm.element(1, 1) - odd_formula) < 1e-6
e_mid = Molecule(m_H, m_D, harmonic, arms=(0.5, 0.5)).levels()
assert abs(e_mid[1] - e_mid[0] - 2*B) < 1e-3

# ---- anisotropic cage: exponential repulsion from ten Si neighbours -------
near = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) * a_si/4
second = np.vstack([np.eye(3), -np.eye(3)]) * a_si / 2
neighbours = np.vstack([near, second])


def make_cage(rho):
    """Scaled so that the orientation-averaged midpoint force constant is k."""
    def raw(r):
        return sum(np.exp(-np.linalg.norm(r - c, axis=-1)/rho)
                   for c in neighbours)
    directions, weight, _, _ = angular_grid(8)
    pts = directions * R / 2
    laplacian = 0
    for c in neighbours:
        d = np.linalg.norm(pts - c, axis=-1)
        laplacian = laplacian + (1/rho**2 - 2/(rho*d)) * np.exp(-d/rho)
    amplitude = k / (2 * np.sum(weight * laplacian) / 3)
    mean = 2 * np.sum(weight * raw(pts))
    return lambda r1, r2: amplitude * (raw(r1) + raw(r2) - mean)


cage_rows = []
for rho in (0.04, 0.06):
    cage = make_cage(rho)
    hd = Molecule(m_H, m_D, cage)
    hd_mid = Molecule(m_H, m_D, cage, arms=(0.5, 0.5))
    h2 = Molecule(m_H, m_H, cage)
    assert abs(h2.element(1, 1)) < 1e-6       # no odd coupling in H2
    assert abs(h2.element(2, -1)) > 1.0       # even coupling in H2
    assert abs(hd.element(1, 1)) > 1.0        # odd coupling in HD
    gap_hd, gap_mid = np.diff(hd.levels())[0], np.diff(hd_mid.levels())[0]
    assert gap_hd < gap_mid
    axes = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], float)
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    barrier = np.ptp(cage(-axes*R/2, axes*R/2))
    cage_rows.append((rho, barrier, hd.element(1, 1), hd.element(2, -1),
                      h2.element(2, -1), gap_hd, gap_mid))
    if rho == 0.04:
        gap_h2 = np.diff(h2.levels())[0]
        larger = Molecule(m_H, m_D, cage, nb=8, jmax=6).levels()
        basis_change = abs(np.diff(larger)[0] - gap_hd)
        assert basis_change < 0.1

B_H2 = constants_of(m_H, m_H, k)[1]
print(f"masses H, D: {m_H:.5f}, {m_D:.5f} u")
print(f"bond length R: {R:.3f} nm; force constant k: {k/1e3:.0f} eV/nm^2")
print(f"offset s: {s:.5f} nm; s/R: {s/R:.5f} (1/6 = {1/6:.5f})")
print(f"rotational constant B: {B:.3f} meV; free J=0-1 energy 2B: {2*B:.3f} meV")
print(f"translational quantum hw: {hw:.2f} meV; length x0: {x0:.5f} nm")
print(f"coupling constant k s: {k*s/1e3:.3f} eV/nm; W: {W:.3f} meV")
print(f"odd element, one x quantum and J=1,x: {odd_formula:.3f} meV")
print(f"root-sum coupling of ground state sqrt(W hw): {np.sqrt(W*hw):.2f} meV")
print(f"its energy denominator hw+2B: {hw+2*B:.2f} meV")
for J in (0, 1):
    print(f"second-order net shift, J={J}: {W+second_order(J,hw,B,W):.3f} meV")
print(f"diagonalized net shift, J=0: {e0_iso-1.5*hw:.3f} meV")
print(f"diagonalized net shift, J=1: {e1_iso-1.5*hw-2*B:.3f} meV")
print(f"J=0-1 energy, second order: {gap_second:.3f} meV")
print(f"J=0-1 energy, coupled basis: {gap_iso:.3f} meV"
      f" = {gap_iso*1e-3*const.e/(const.h*const.c)/100:.1f} cm^-1")
print(f"J=0-1 energy, from atom positions: {e_harm[1]-e_harm[0]:.3f} meV")
print(f"J=0-1 energy, mass centre at midpoint: {e_mid[1]-e_mid[0]:.3f} meV")
print(f"odd-J weight in HD ground state, about mass centre: {100*odd_weight:.2f} %")
print(f"M s^2/I: {inertia_ratio:.5f}")
print(f"stiff cage B_eff/B: formula {pinned:.5f}, extrapolated {pinned_num:.5f}")
print(f"stiff cage E0/hw: formula {zero_formula:.5f}, extrapolated {zero_num:.5f}")
for force in (100e3, 200e3, 400e3):
    lo, hi = isotropic_pair(force)
    print(f"k = {force/1e3:.0f} eV/nm^2: hw {constants_of(m_H,m_D,force)[2]:.2f}"
          f" meV, J=0-1 energy {hi-lo:.3f} meV")
for rho, bar, odd, even, even_h2, g1, g2 in cage_rows:
    print(f"Si cage, decay length {rho:.2f} nm: barrier at centre {bar:.2f} meV")
    print(f"  HD odd element {odd:.3f} meV; HD even element {even:.3f} meV")
    print(f"  H2 odd element 0 within 1e-6 meV; H2 even element {even_h2:.3f} meV")
    print(f"  HD J=0-1 energy {g1:.3f} meV; with offset removed {g2:.3f} meV")
    print(f"  lowering due to offset {g2-g1:.3f} meV")
print(f"H2 in 0.04 nm cage: J=0-1 energy {gap_h2:.3f} meV; free {2*B_H2:.3f} meV")
print(f"change of HD cage energy with larger basis: {basis_change:.4f} meV")
print(f"recoil: HD mass / mass of four Si neighbours: {M/(4*m_si):.4f}")
print(f"hw / top of Si phonon band ({phonon_top:.0f} meV, rough): {hw/phonon_top:.2f}")
print(f"centrifugal lowering of J=1 (stretch {stretch:.0f} meV, rough):"
      f" {16*B**3/stretch**2:.4f} meV")
for temp in (10, 77):
    print(f"population ratio J=1 to J=0 at {temp} K:"
          f" {3*np.exp(-gap_iso/(KB*temp)):.3g}")
print("all good")
```

Running it gives:

```
masses H, D: 1.00783, 2.01410 u
bond length R: 0.078 nm; force constant k: 200 eV/nm^2
offset s: 0.01299 nm; s/R: 0.16650 (1/6 = 0.16667)
rotational constant B: 5.114 meV; free J=0-1 energy 2B: 10.229 meV
translational quantum hw: 52.60 meV; length x0: 0.01622 nm
coupling constant k s: 2.597 eV/nm; W: 16.865 meV
odd element, one x quantum and J=1,x: -17.196 meV
root-sum coupling of ground state sqrt(W hw): 29.78 meV
its energy denominator hw+2B: 62.83 meV
second-order net shift, J=0: 2.746 meV
second-order net shift, J=1: 1.791 meV
diagonalized net shift, J=0: 2.700 meV
diagonalized net shift, J=1: 1.822 meV
J=0-1 energy, second order: 9.274 meV
J=0-1 energy, coupled basis: 9.350 meV = 75.4 cm^-1
J=0-1 energy, from atom positions: 9.350 meV
J=0-1 energy, mass centre at midpoint: 10.229 meV
odd-J weight in HD ground state, about mass centre: 18.19 %
M s^2/I: 0.12471
stiff cage B_eff/B: formula 0.88912, extrapolated 0.88921
stiff cage E0/hw: formula 1.56052, extrapolated 1.56051
k = 100 eV/nm^2: hw 37.19 meV, J=0-1 energy 9.408 meV
k = 200 eV/nm^2: hw 52.60 meV, J=0-1 energy 9.350 meV
k = 400 eV/nm^2: hw 74.38 meV, J=0-1 energy 9.295 meV
Si cage, decay length 0.04 nm: barrier at centre 2.32 meV
  HD odd element -18.683 meV; HD even element 20.891 meV
  H2 odd element 0 within 1e-6 meV; H2 even element 20.588 meV
  HD J=0-1 energy 7.229 meV; with offset removed 8.346 meV
  lowering due to offset 1.117 meV
Si cage, decay length 0.06 nm: barrier at centre 0.70 meV
  HD odd element -17.226 meV; HD even element 19.860 meV
  H2 odd element 0 within 1e-6 meV; H2 even element 19.790 meV
  HD J=0-1 energy 7.114 meV; with offset removed 8.167 meV
  lowering due to offset 1.053 meV
H2 in 0.04 nm cage: J=0-1 energy 11.650 meV; free 13.635 meV
change of HD cage energy with larger basis: 0.0124 meV
recoil: HD mass / mass of four Si neighbours: 0.0269
hw / top of Si phonon band (64 meV, rough): 0.82
centrifugal lowering of J=1 (stretch 400 meV, rough): 0.0134 meV
population ratio J=1 to J=0 at 10 K: 5.82e-05
population ratio J=1 to J=0 at 77 K: 0.733
all good
```
